# Blocking-temperature distributions from regularized differentiation of exchange-bias loop shifts

## Result

A ferromagnetic layer (F) on a granular antiferromagnet (AF) is exchange biased by cooling in a positive field. It is then annealed for a fixed time \(t_a\) at successively hotter temperatures \(T_a\), with F saturated by a reverse field, and cooled in that field. After each anneal the hysteresis loop is measured at the same low temperature \(T_m\). Let \(B(T_a)=\mu_0H_{\rm ex}\) be the loop shift, positive in the original set state, and \(B_0\) its value before any reverse anneal. If blocking is sharp,

\[
B(T_a)=B_0[1-2F(T_a)],\qquad
p(T_a)=-\frac{1}{2B_0}\frac{dB}{dT_a}. \tag{1}
\]

Here \(p\) is the density of blocking temperatures \(T_B\), each grain weighted by its contribution to \(B_0\), and \(F\) is its integral from below. A finite anneal time shifts and broadens the measured density. Differencing closely spaced anneals amplifies noise, so the derivative is found by a penalized least-squares fit.

## From grains to loop shift

Let F have magnetization \(M\), thickness \(t_F\) and area \(A\), and rotate as one unit at angle \(\phi\) to the set direction. Grain \(i\) has area \(A_i\), interface coupling \(J_i\) per area and mean polarization \(m_i\) between \(-1\) and \(1\). In an applied field \(\mu_0H\), the part of the energy per area that is odd in \(\cos\phi\) is

\[
-Mt_F\cos\phi\,(\mu_0H+B),\qquad
B=\frac{\sum_iJ_iA_im_i}{AMt_F}.
\]

The coupling acts as an added field, so the loop is centred at \(\mu_0H=-B\). The shift is linear in the \(m_i\). Measuring at one \(T_m\) keeps every \(J_i\) the same throughout the sequence.

Grains are taken as uncoupled, with two states along a common axis. With F reversed, a grain at angle \(\theta\) to the set direction has energy

\[
E(\theta)=\Delta E\sin^2\theta+\varepsilon\cos\theta,
\qquad \varepsilon=JA_i .
\]

The set state \(\theta=0\) has energy \(+\varepsilon\), and the reversed state has \(-\varepsilon\). Setting \(dE/d\theta=\sin\theta(2\Delta E\cos\theta-\varepsilon)=0\) puts the maximum at \(\cos\theta=\varepsilon/2\Delta E\), if \(\varepsilon<2\Delta E\). Its energy is \(\Delta E+\varepsilon^2/4\Delta E\), so the barrier out of the set state is

\[
E_b=\Delta E-\varepsilon+\frac{\varepsilon^2}{4\Delta E}
=\Delta E\left(1-\frac{\varepsilon}{2\Delta E}\right)^2 .
\]

The return barrier is higher by \(2\varepsilon\). With attempt rate \(f_0\), the forward rate is \(\Gamma_d=f_0e^{-E_b/kT}\) and the return rate is \(\Gamma_u=\Gamma_de^{-2\varepsilon/kT}\). The set state has probability \((1+m)/2\), hence

\[
\frac{dm}{dt}=-\Gamma_d(1+m)+\Gamma_u(1-m)=-\Gamma(m-m_{\rm eq}),
\]

\[
\Gamma=\Gamma_d+\Gamma_u,\qquad
m_{\rm eq}=-\frac{\Gamma_d-\Gamma_u}{\Gamma_d+\Gamma_u}
=-\tanh\frac{\varepsilon}{kT}.
\]

For F along the set direction, \(m_{\rm eq}\) changes sign and \(\Gamma\) does not.

During cooling at rate \(r\), a grain follows \(m_{\rm eq}\) until relaxation becomes too slow. Define \(s=d\ln\Gamma/dT\). The relaxation exponent still to come below \(T\) is \(\int\Gamma\,dT'/r\approx\Gamma(T)/(sr)\). It equals one at the freezing temperature \(T_f\), so the frozen magnitude is \(m_f\approx\tanh[\varepsilon(T_f)/kT_f]\). Setting leaves \(+m_f\), and reverse cooling leaves \(-m_f\).

Define \(T_B\) by \(\Gamma(T_B)t_a=1\). If blocking is sharp, grains with \(T_B<T_a\) have changed sign and the others have not. Their contributions add to \(B_0[-F+(1-F)]\), which is (1). Incomplete polarization changes the weights in \(p\), but not the factor 2, provided that setting and reversal use the same cooling rate. That factor also depends on F staying saturated. If F instead broke into equal areas of opposite domains, relaxed grains would average to zero and the shift would be \(B_0(1-F)\), with prefactor \(1/B_0\) in the derivative.

## Error from finite anneal time

A grain near its blocking temperature relaxes only partly. Neglecting the small difference between \(|m_{\rm eq}(T_a)|\) and \(m_f\), its polarization after relaxation exponent \(X\) is \(m_f(-1+2e^{-X})=m_f(1-2R)\), where \(R=1-e^{-X}\). Therefore

\[
\frac{B(T_a)}{B_0}=\int p(T_B)\,[1-2R(T_a,T_B)]\,dT_B .
\]

The hold contributes \(\Gamma t_a\) to \(X\). Heating and cooling each add about \(\Gamma/(sr)\). Earlier anneals, spaced by \(\Delta\), contribute successive factors \(e^{-s\Delta}\). Summing the geometric series gives

\[
X=\kappa\Gamma(T_a)t_a,\qquad
\kappa\approx\frac{1+2/(srt_a)}{1-e^{-s\Delta}} .
\]

Near \(T_B\), \(\ln(\Gamma t_a)\approx s(T_a-T_B)\), so \(T_a=T_B+(\ln X-\ln\kappa)/s\). Since \(dR=e^{-X}dX\), \(X\) is exponentially distributed. Its logarithm has mean \(-\gamma\), with \(\gamma=0.577\) Euler's constant, and variance \(\pi^2/6\). One sharp \(T_B\) thus appears as a peak with

\[
\text{mean}=T_B-\frac{\gamma+\ln\kappa}{s},\qquad
\text{standard deviation}=\frac{\pi}{\sqrt6\,s}. \tag{2}
\]

To estimate \(s\), take \(\Delta E=K_0V(1-T/T_N)\), where \(T_N\) is the Néel temperature, and neglect \(\varepsilon\). Then \(\ln\Gamma=\ln f_0-(K_0V/k)(1/T-1/T_N)\), and \(s=K_0V/kT^2\). The blocking condition \(K_0V(1-T_B/T_N)/kT_B=\ln(f_0t_a)\) eliminates the volume:

\[
s\approx\frac{\ln(f_0t_a)}{T_B(1-T_B/T_N)} .
\]

In the limit of large \(s\), with \(s\Delta\) also large, the corrections vanish and (1) is recovered.

## Error from differencing

Let the measured shifts \(d_k\) have independent errors of standard deviation \(\sigma\). A difference quotient estimates the density at a midpoint as \(-(d_{k+1}-d_k)/(2B_0\Delta)\). Two independent errors give the numerator standard deviation \(\sqrt2\sigma\), so

\[
\delta p_{\rm noise}=\frac{\sigma}{\sqrt2B_0\Delta}. \tag{3}
\]

Closer anneals make each quotient noisier. Wider spacing introduces truncation: averaging \(p\) over an interval changes its midpoint value by \(p''\Delta^2/24\) to leading order. At the top of a Gaussian of width \(w\), this has magnitude \(p\Delta^2/(24w^2)\). Minimizing the sum of squared errors,

\[
\frac{d}{d\Delta}\left[\frac{\sigma^2}{2B_0^2\Delta^2}
+\frac{p^2\Delta^4}{576w^4}\right]=0
\quad\Longrightarrow\quad
\Delta^3=\frac{12w^2\sigma}{pB_0}. \tag{4}
\]

This spacing suits the peak but leaves few points. The fit keeps the close spacing and shares noise among neighbours.

## Regularized derivative

Let \(h=B_0q\), where \(q\) is the apparent density, including finite-time effects. The model for \(n\) anneals is

\[
d_k=c-2\int_{T_1}^{T_k}h(T)\,dT+\text{noise}.
\]

Place the unknown values of \(h\) at the anneal temperatures and integrate by the trapezoid rule. With \(x=(c,h_1,\ldots,h_n)\), the model is \(d=Ax+\text{noise}\). Let \(L\) take second differences of \(h\), and minimize

\[
\Phi=\frac{\|Ax-d\|^2}{\sigma^2}+\lambda\|Lx\|^2 .
\]

Setting the gradient to zero gives

\[
\left(\frac{A^TA}{\sigma^2}+\lambda L^TL\right)x=\frac{A^Td}{\sigma^2}. \tag{5}
\]

The solution is unique for \(\lambda>0\) and \(n\ge3\). A vector that costs nothing in the penalty has constant \(c\) and linear \(h\), so its predicted shift is quadratic in temperature. Such a shift cannot vanish at three distinct temperatures unless all its coefficients vanish.

The strength \(\lambda\) is chosen so that the misfit \(\chi^2=\|Ax-d\|^2/\sigma^2\) equals \(n\), the expected value for the noise alone. To see that a search in \(\lambda\) is safe, let \(P=\|Lx\|^2\) and compare the minimizers for \(\lambda_1<\lambda_2\):

\[
\chi_1^2+\lambda_1P_1\le\chi_2^2+\lambda_1P_2,\qquad
\chi_2^2+\lambda_2P_2\le\chi_1^2+\lambda_2P_1 .
\]

Adding them gives \((\lambda_2-\lambda_1)(P_2-P_1)\le0\), hence \(P_2\le P_1\). The first inequality then gives \(\chi_1^2\le\chi_2^2\). As \(\lambda\to0\) the misfit tends to zero, because \(h\) can be chosen to reproduce every increment. A solution exists if the large-\(\lambda\) fit, with linear \(h\), has misfit above \(n\).

The algorithm is:

1. Form \(A\) and \(L\), and solve (5) for trial values of \(\lambda\).
2. Bracket and solve \(\chi^2(\lambda)=n\) on a logarithmic scale.
3. Normalize \(q=h/\int h\,dT\), provided the anneals cover the whole distribution.
4. Calculate the noise bars and correct the mean temperature using (2).

A constant field offset changes \(c\) alone, since \(c\) is not penalized. At fixed \(\lambda\), write \(x=Gd\). The noise covariance is \(\sigma^2GG^T\), and dividing the standard deviations of \(h\) by \(\int h\,dT\) gives approximate bars for \(q\). They omit smoothing bias, normalization noise and the dependence of \(\lambda\) on the data.

The misfit rule itself leaves room for bias. Let \(S=AG\), and let \(b\) be the noise-free shifts. At fixed \(\lambda\),

\[
\langle\chi^2\rangle=\frac{\|(I-S)b\|^2}{\sigma^2}
+\operatorname{tr}(I-S)^2 .
\]

The symmetric matrix \(S\) has eigenvalues from 0 to 1, three of them equal to 1 for the unpenalized quadratic shifts. The trace is therefore at most \(n-3\). A mean misfit of \(n\) requires a summed squared bias in the fitted shifts of at least \(3\sigma^2\).

## Worked example

The parameters are rough round values in the IrMn/CoFe regime. The AF is 6 nm thick, with \(K_0=1.2\) MJ/m³ and \(T_N=690\) K. F is 5 nm thick, with \(M=1.4\) MA/m. The coupling is \(J=J_0(1-T/T_N)^{1/3}\), with \(J_0=0.15\) mJ/m². Grain diameters are lognormal by number, with median 9 nm and logarithmic standard deviation 0.20.

The sample is set from 600 K after 5400 s. Reverse anneals of 600 s run from 200 to 600 K in steps of 10 K, with ramps of 0.5 K/s and loops at 100 K. Synthetic shifts come from integrating the rate equation for 401 grain sizes through every ramp and hold. Gaussian noise of 0.3 mT is then added.

At 100 K, \(J=0.142\) mJ/m², so full polarization would give \(0.142\times10^{-3}/(1.4\times10^6\times5\times10^{-9})=20.3\) mT. The calculated \(B_0\) is 17.53 mT, an area-weighted polarization of 0.86. After the last anneal the shift is −17.53 mT.

With \(f_0=10^{12}\) s⁻¹, \(\ln(f_0t_a)=34.03\). The median grain has \(T_B=397.4\) K, found by bisection from its full rate, and

\[
s\approx\frac{34.03}{397.4(1-397.4/690)}=0.202\ {\rm K^{-1}} .
\]

For this grain \(srt_a=60.6\) and \(s\Delta=2.02\), so \(\kappa=1.19\). Equation (2) then puts its apparent temperature low by \((0.577+0.175)/0.202=3.7\) K; integrating its rate directly gives 3.7 K on this grid of anneals, and between 3.5 and 3.7 K as the grid is displaced. Averaged over the weighted distribution, (2) predicts 3.4 K, and the integrated rate equation gives 3.3 K. The average broadening is 6 K, small beside the true distribution's standard deviation of 62 K.

The misfit rule selects \(\lambda=2.24\times10^6\) (K/mT)². Densities below are in \(10^{-3}\) K⁻¹. The apparent density is the derivative of a cubic spline through the noise-free shifts.

| \(T\) (K) | Noisy shift (mT) | True | Apparent | Fit ± noise |
|---:|---:|---:|---:|---:|
| 200 | 17.52 | 0.02 | 0.02 | −0.32 ± 0.21 |
| 300 | 16.52 | 0.97 | 1.09 | 1.23 ± 0.06 |
| 350 | 13.04 | 2.96 | 3.15 | 3.47 ± 0.05 |
| 400 | 4.51 | 5.51 | 5.60 | 5.64 ± 0.05 |
| 450 | −5.59 | 6.12 | 5.96 | 5.79 ± 0.05 |
| 500 | −14.42 | 3.52 | 3.31 | 3.54 ± 0.06 |
| 600 | −17.49 | 0.02 | 0.01 | −1.33 ± 0.21 |

The fit follows the central peak but fails near the ends, most strongly at 600 K. The true density cannot be negative, and −1.33 lies more than six noise bars from the apparent value. The cause is smoothing bias: noise-free shifts fitted with the same \(\lambda\) also give about −1.3 there. On the flanks, at 350 and 500 K, the same bias is about 0.2 to 0.3 in the table's units, several times the noise bars. Between 520 and 540 K it reaches about 0.4. Within about 30 K of either end the noise-free fit is negative or near zero, so those values should not be read as densities. The tails remain distorted further in: the noise-free fit is about 80% low at 240 K, 30% low at 250 K and 20 to 40% high from 520 to 550 K. The normalization and the mean temperatures below include all these values. If measured plateaus justify it, \(h=0\) can instead be imposed at the ends, a constraint not used here.

Equation (3) gives a differencing error of \(0.3/(\sqrt2\times17.53\times10)=1.21\times10^{-3}\) K⁻¹, about one fifth of the peak. Over 300 new noise samples, the root-mean-square error relative to the apparent density is \(1.21\times10^{-3}\) K⁻¹ for differences and \(0.28\times10^{-3}\) K⁻¹ for the fit, averaged over their respective temperatures. The fit reduces the error by a factor of 4.3. Its bars are too narrow as total errors: 63% of values lie within two noise standard deviations, against about 95% for unbiased Gaussian estimates with correct bars.

For comparison, (4) with \(w=62\) K and \(p=6\times10^{-3}\) K⁻¹ gives a spacing of about 51 K. The estimated peak error is then \(0.29\times10^{-3}\) K⁻¹, with only about eight intervals across the range. The fit's average error is similar, but it includes the poor end values. Between 400 and 470 K the fit's root-mean-square error is only about \(0.13\times10^{-3}\) K⁻¹.

The true weighted mean is 424.7 K. It exceeds the median grain's \(T_B\) because the shift weights grains by area and frozen polarization as well as number, and both favour larger grains. This one fit gives 422.8 K after the 3.4 K correction. The 300 repetitions average 424.2 K, with a scatter of 1.6 K. The correction here uses the known grain population; in an experiment, the recovered density must supply the average.

## Use with real films

Real IrMn/CoFe films can have misaligned grain axes, coupled grains, training and interdiffusion, none of which is in this model. Misalignment changes each grain's barrier and its weight in the shift, while coupling between grains means that \(T_B\) no longer belongs to a single grain. Neither effect is sized here. Training must be removed by repeated loops before recording a shift.

Interface ageing can be estimated. Suppose the coupling has fallen by a fraction \(\eta(T_a)\), and neglect the effect of this loss on the frozen polarization. Then \(B=B_0(1-\eta)(1-2F)\), and differentiation gives

\[
-\frac1{2B_0}\frac{dB}{dT_a}
=(1-\eta)p+\frac{\eta'}2(1-2F).
\]

A 10% loss spread evenly over 400 K adds \(+0.13\times10^{-3}\) K⁻¹ in the cold tail and roughly the opposite in the hot tail. If the loss occurs within the last 50 K, the estimated hot-tail error is about \(-1\times10^{-3}\) K⁻¹. The hot-tail estimates are too small in magnitude, because weaker coupling also lowers the polarization frozen in at each later cooling. Integrating the rate equation for the worked example with these losses gives about \(-0.19\times10^{-3}\) and \(-1.4\times10^{-3}\) K⁻¹, averaged from 550 to 600 K.

Setting the sample again under the original conditions and remeasuring \(B_0\) shows the total loss of shift, including any caused by the second setting itself. This is not the loss of coupling: in the example, 10% weaker coupling lowers \(B_0\) by about 14%.

Temperature control matters as well. Near the peak, a 1 K error in one anneal changes the shift by about 0.2 mT, comparable with the assumed loop noise. By contrast, the activated fraction during 600 s at 100 K is only about \(10^{-8}\) in this model, nearly all of it from rare grains about 3 nm across.

The distribution belongs to its anneal time. Neglecting \(\varepsilon\), and assuming that \(\Delta E\) falls linearly to zero at \(T_N\) as above, a change from \(t_a\) to \(t'\) maps \(T_B\) to \(T_B'\) through

\[
\frac1{T_B'}-\frac1{T_N}
=\frac{\ln(f_0t')}{\ln(f_0t_a)}
\left(\frac1{T_B}-\frac1{T_N}\right).
\]

For ten years, \(\ln(f_0t')=47.2\), and the median grain's 397 K becomes about 340 K. A ten-minute blocking temperature is therefore not a ten-year operating limit.
